# Resonant and direct tunnelling through a channel with randomly placed impurities: a numerical check

```python
"""
Result under test: for a rectangular barrier (length L, decay constant kappa)
holding dilute impurity levels at random positions and energies,
  direct transmission        = 4 S^2 exp(-2 kappa L)
  mean resonant transmission = pi^2 nu Gamma0 exp(-kappa L) / (2 kappa),
the latter coming from sites within about 1/kappa of the centre.
Symbols: E = electron energy above the subband edge in the leads, V0 = barrier
height, B = V0 - E, kappa = sqrt(2mB)/hbar, k = sqrt(2mE)/hbar,
S = 2 k kappa/(k^2+kappa^2), Gamma0 = 4 B S, nu = impurity levels per length
and energy. An impurity is an attractive delta well of strength q whose
isolated level lies at V0 - hbar^2 q^2/2m. Units inside: eV and nm.
"""
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid, quad
from scipy.optimize import brentq, minimize_scalar

# ---------- parameters of the example (rough, cryogenic silicon nanowire) ----
mass_ratio, heavy_ratio, permittivity = 0.19, 0.92, 11.7
E_F, B, L0 = 0.050, 0.045, 20.0
window, line_density, section = 0.020, 2.0e-4, 25.0
temperature = 4.2
V0 = E_F + B
nu = line_density / window
kB = const.k / const.e
kT = kB * temperature
h2m = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
kappa, k_F = np.sqrt(B / h2m), np.sqrt(E_F / h2m)
S = 2 * k_F * kappa / (k_F**2 + kappa**2)
Gamma0 = 4 * B * S


def wave_transmission(length, sites, strengths, energy=E_F):
    """Integrate the Schroedinger equation back from the outgoing wave."""
    k = np.sqrt(energy / h2m)
    kap = np.sqrt((V0 - energy) / h2m)
    psi, slope, place = 1.0 + 0j, 1j * k, length
    stops = list(zip(sites, strengths))[::-1] + [(0.0, 0.0)]
    for site, q in stops:
        c, s = np.cosh(kap * (place - site)), np.sinh(kap * (place - site))
        psi, slope = psi * c - slope * s / kap, slope * c - kap * psi * s
        slope = slope + 2 * q * psi
        place = site
    return 1 / np.abs((psi + slope / (1j * k)) / 2)**2


def direct_formula(length):
    return 4 * S**2 * np.exp(-2 * kappa * length)


def mean_formula(length):
    return np.pi**2 * nu * Gamma0 * np.exp(-kappa * length) / (2 * kappa)


def strength_of(offset):
    """Well strength whose isolated level lies at E_F + offset."""
    return np.sqrt((B - offset) / h2m)


def offset_grid(scale, points=801):
    """Level offsets across the window, dense near resonance."""
    edge = np.arcsinh(window / 2 / scale)
    return scale * np.sinh(np.linspace(-edge, edge, points)), \
        np.linspace(-edge, edge, points)


def site_profile(length):
    """Level integrals of T and T^2 for each site, from the wave equation."""
    x = np.linspace(0, length, 161)
    scale = Gamma0 * np.exp(-kappa * length)
    offset, v = offset_grid(scale)
    T = wave_transmission(length, [x[:, None]], [strength_of(offset)[None, :]])
    jac = scale * np.cosh(v)
    return x, trapezoid(T * jac, v, axis=1), trapezoid(T**2 * jac, v, axis=1)


# ---------- direct tunnelling ------------------------------------------------
T_dir = wave_transmission(L0, [], [])
assert abs(T_dir / direct_formula(L0) - 1) < 1e-5
slope_dir = np.log(wave_transmission(32.0, [], []) / T_dir) / (32.0 - L0)
assert abs(slope_dir / (-2 * kappa) - 1) < 1e-5

# ---------- one resonance: width and height, site at 8 nm --------------------
a_site = 8.0
gam_L = Gamma0 * np.exp(-2 * kappa * a_site)
gam_R = Gamma0 * np.exp(-2 * kappa * (L0 - a_site))
gam = gam_L + gam_R


def one_site(energy):
    return wave_transmission(L0, [a_site], [kappa], energy)


top = minimize_scalar(lambda e: -one_site(e), method="bounded",
                      bounds=(E_F - 3 * gam, E_F + 3 * gam),
                      options={"xatol": 1e-10})
E_peak, T_peak = top.x, -top.fun
upper = brentq(lambda e: one_site(e) - T_peak / 2, E_peak, E_peak + 3 * gam)
lower = brentq(lambda e: one_site(e) - T_peak / 2, E_peak - 3 * gam, E_peak)
width_seen = upper - lower
assert abs(width_seen / gam - 1) < 0.01
assert abs(T_peak / (4 * gam_L * gam_R / gam**2) - 1) < 0.01

# ---------- averages over level and position ---------------------------------
lengths = [20.0, 24.0, 28.0, 32.0]
profiles = {length: site_profile(length) for length in lengths}
mean_seen = {p: nu * trapezoid(profiles[p][1], profiles[p][0]) for p in lengths}
# the finite level window cuts resonance tails: below one per cent at 20 nm
assert abs(mean_seen[20.0] / mean_formula(20.0) - 1) < 0.015
assert abs(mean_seen[32.0] / mean_formula(32.0) - 1) < 0.003
slope_mean = np.log(mean_seen[32.0] / mean_seen[20.0]) / 12.0
assert abs(slope_mean / (-kappa) - 1) < 0.005

# central sites dominate, over a range that does not grow with length
half_range = np.arcsinh(1.0) / (2 * kappa)
ninety_range = np.arcsinh(np.tan(0.45 * np.pi)) / (2 * kappa)


def share_within(length, reach):
    x, first, _ = profiles[length]
    run = cumulative_trapezoid(first, x, initial=0)
    ends = np.interp([length / 2 - reach, length / 2 + reach], x, run)
    return (ends[1] - ends[0]) / run[-1]


for length in (20.0, 32.0):
    assert abs(share_within(length, half_range) - 0.5) < 0.01
    assert abs(share_within(length, ninety_range) - 0.9) < 0.01
x32, first32, second32 = profiles[32.0]
relative = {u: np.interp(16.0 + u, x32, first32) / first32[80] for u in (2., 5.)}
for u, value in relative.items():
    assert abs(value * np.cosh(2 * kappa * u) - 1) < 0.01

# ---------- fluctuations and the typical device ------------------------------
moment_ratio = trapezoid(second32, x32) / trapezoid(first32, x32)
assert abs(moment_ratio - 0.25) < 0.0025
rng = np.random.default_rng(7)
place, level = rng.random(40000), window * (rng.random(40000) - 0.5)
median = {p: np.median(wave_transmission(p, [place * p], [strength_of(level)]))
          for p in (20.0, 32.0)}
slope_median = np.log(median[32.0] / median[20.0]) / 12.0
# sites close to a contact are broad and lower the median, less so at greater length
assert abs(slope_median / (-2 * kappa) - 1) < 0.03


def thermal_moment_ratio(length):
    """<T^2>/<T> after thermal smearing, by quadrature of the resonance."""
    x = np.linspace(0, length, 121)[:, None, None]
    left = Gamma0 * np.exp(-2 * kappa * x)
    right = Gamma0 * np.exp(-2 * kappa * (length - x))
    phi = ((np.arange(200) + 0.5) / 200 - 0.5) * np.pi
    lev = np.linspace(-12 * kT, 12 * kT, 97)
    arg = (lev[None, :, None] + (left + right) / 2 * np.tan(phi)) / (2 * kT)
    weight = 1 / (4 * kT * np.cosh(np.clip(arg, -300, 300))**2)
    smeared = (2 * left * right / (left + right))[:, :, 0] \
        * weight.sum(axis=2) * np.pi / 200
    first = trapezoid(trapezoid(smeared, lev, axis=1), x[:, 0, 0])
    return trapezoid(trapezoid(smeared**2, lev, axis=1), x[:, 0, 0]) / first


thermal_formula = Gamma0 * np.exp(-kappa * L0) / (3 * kT)
thermal_seen = thermal_moment_ratio(L0)
formula32 = Gamma0 * np.exp(-kappa * 32.0) / (3 * kT)
assert abs(thermal_moment_ratio(32.0) / formula32 - 1) < 0.02
# at 20 nm the level width is no longer negligible against kT
assert abs(thermal_seen / thermal_formula - 1) < 0.10


# ---------- decay-rate form of the exact transmission ------------------------
def outward_rate(distance, end_rate):
    r = (kappa - end_rate) / (kappa + end_rate)
    z = r * np.exp(-2 * kappa * distance)
    return kappa * (1 - z) / (1 + z)


def level_integral(rate_left, rate_right):
    """Exact integral of T over the level energy inside the window."""
    s1, s2 = -np.imag(rate_left), -np.imag(rate_right)
    total, centre = s1 + s2, np.real(rate_left + rate_right)

    def primitive(q):
        u = 2 * q - centre
        return 0.5 * np.log(u**2 + total**2) \
            + centre / total * np.arctan(u / total)
    return 2 * B / kappa**2 * s1 * s2 * (
        primitive(strength_of(-window / 2)) - primitive(strength_of(window / 2)))


lead = -1j * k_F
x20, first20, _ = profiles[20.0]
closed = level_integral(outward_rate(x20, lead), outward_rate(L0 - x20, lead))
assert np.max(np.abs(closed / first20 - 1)) < 1e-3
# two wells at once: rate form against the wave equation
q1, q2 = strength_of(0.0011), strength_of(0.0009)
rate_a = outward_rate(6.0, lead)
rate_b = outward_rate(7.0, outward_rate(7.0, lead) - 2 * q2)
T_pair = 4 * rate_a.imag * rate_b.imag / abs(2 * q1 - rate_a - rate_b)**2
assert abs(T_pair / wave_transmission(L0, [6.0, 13.0], [q1, q2]) - 1) < 1e-5

# ---------- crossover length -------------------------------------------------
L_cross = np.log(2 * kappa * S / (np.pi**2 * nu * B)) / kappa


def excess(length):
    x = np.linspace(0, length, 201)
    one = level_integral(outward_rate(x, lead), outward_rate(length - x, lead))
    T0 = wave_transmission(length, [], [])
    return np.log(nu * trapezoid(one - window * T0, x) / T0)


L_cross_seen = brentq(excess, 6.0, 20.0)
assert abs(L_cross_seen - L_cross) < 1.0

# ---------- neglected: donor pairs -------------------------------------------
cells = 60
mid = (np.arange(cells) + 0.5) * L0 / cells
single = level_integral(outward_rate(mid, lead), outward_rate(L0 - mid, lead))
offs, v_grid = offset_grid(1e-6)
jac_pair = 1e-6 * np.cosh(v_grid)
pair_sum = 0.0
for j in range(cells):
    behind = outward_rate(L0 - mid[j], lead) - 2 * strength_of(offs)
    first_sites = mid[:j + 1, None]
    rates = outward_rate(mid[j] - first_sites, behind[None, :])
    both = trapezoid(level_integral(outward_rate(first_sites, lead), rates)
                     * jac_pair, v_grid, axis=1)
    change = both - window * (single[:j + 1] + single[j]) + window**2 * T_dir
    change[-1] *= 0.5
    pair_sum += change.sum() * (L0 / cells)**2
pair_share = nu**2 * pair_sum / (nu * single.sum() * L0 / cells)
assert abs(pair_share) < 0.3


# ---------- neglected: on-site repulsion, from rate equations ----------------
def site_current(lev, bias, left, right, double_allowed):
    """Steady current; energies in kT, rates in one common unit."""
    states = [(0, 0), (1, 0), (0, 1)] + ([(1, 1)] if double_allowed else [])
    n = len(states)
    M, flow = np.zeros((n, n)), np.zeros(n)
    for i, s in enumerate(states):
        for j, t in enumerate(states):
            if sum(t) - sum(s) == 1 and all(p >= r for p, r in zip(t, s)):
                for rate, mu in ((left, bias / 2), (right, -bias / 2)):
                    f = 1 / (1 + np.exp(lev - mu))
                    M[j, i] += rate * f
                    M[i, j] += rate * (1 - f)
                    if mu > 0:
                        flow[i] += rate * f
                        flow[j] -= rate * (1 - f)
    M -= np.diag(M.sum(axis=0))
    M[-1, :] = 1.0
    return flow @ np.linalg.solve(M, np.eye(n)[-1])


levels = np.linspace(-25, 25, 201)
repulsion_factor = []
for left, right in ((1.0, 1.0), (1.0, 0.2)):
    free, blocked = [trapezoid([site_current(e, 0.01, left, right, flag)
                                for e in levels], levels)
                     for flag in (True, False)]
    assert abs(free / (2 * left * right / (left + right) * 0.01) - 1) < 1e-3
    repulsion_factor.append(blocked / free)
assert max(abs(f - np.log(2)) for f in repulsion_factor) < 1e-3

# ---------- neglected: other effects -----------------------------------------
mean0 = mean_formula(L0)


def emission(temp):
    return 1 / (1 + np.exp(B / (kB * temp)))


T_equal = brentq(lambda t: np.log(emission(t) / mean0), 10, 300)
kappa_heavy = kappa * np.sqrt(heavy_ratio / mass_ratio)
mean_heavy = np.pi**2 * nu * Gamma0 * np.exp(-kappa_heavy * L0) / (2 * kappa_heavy)
bohr = const.physical_constants["Bohr radius"][0] * 1e9 * permittivity / mass_ratio
eta = 1 / (kappa * bohr)
tail = float((mpmath.whitw(eta, 0.5, kappa * L0) / mpmath.whitw(eta, 0.5, 2)
              * mpmath.exp(kappa * L0 / 2 - 1))**2)
assert abs(tail / (kappa * L0 / 2)**(2 * eta) - 1) < 0.2
action_ratio = quad(lambda s: np.sqrt(1 - s * s), 0, 1)[0]
e_grid = np.linspace(-15 * kT, 15 * kT, 601)
thermal_direct = trapezoid(wave_transmission(L0, [], [], E_F + e_grid)
                           / (4 * kT * np.cosh(e_grid / 2 / kT)**2), e_grid) / T_dir
G_unit = 2 * const.e**2 / const.h * 1e12

# ---------- output -----------------------------------------------------------
print(f"barrier length {L0:.0f} nm, barrier above electron energy {B*1e3:.0f} meV")
print(f"electron energy above subband edge: {E_F*1e3:.0f} meV")
print(f"mass: {mass_ratio} m0, temperature {temperature} K, kT = {kT*1e3:.3f} meV")
print(f"donors per length: {line_density:.1e} per nm, per channel {line_density*L0:.4f}")
print(f"same as volume density in a {section:.0f} nm2 wire: "
      f"{line_density/section*1e21:.1e} cm^-3")
print(f"level window: {window*1e3:.0f} meV, nu = {nu:.3f} per eV nm")
print(f"kappa = {kappa:.4f} per nm, 1/kappa = {1/kappa:.3f} nm, kappa L = {kappa*L0:.3f}")
print(f"k = {k_F:.4f} per nm, S = {S:.4f}, Gamma0 = {Gamma0*1e3:.1f} meV")
print(f"exp(-kappa L) = {np.exp(-kappa*L0):.3e}, "
      f"exp(-2 kappa L) = {np.exp(-2*kappa*L0):.3e}")
print(f"total width of a central level: {2*Gamma0*np.exp(-kappa*L0)*1e6:.2f} ueV")
print(f"site at {a_site:.0f} nm: width formula {gam*1e6:.2f}, wave {width_seen*1e6:.2f} ueV")
print(f"site at {a_site:.0f} nm: peak formula {4*gam_L*gam_R/gam**2:.4f}, wave {T_peak:.4f}")
for p in lengths:
    print(f"L = {p:.0f} nm: direct {wave_transmission(p, [], []):.3e}, resonant mean: "
          f"formula {mean_formula(p):.3e}, wave {mean_seen[p]:.3e}")
print(f"log slope of direct: {slope_dir:.4f} per nm (-2 kappa = {-2*kappa:.4f})")
print(f"log slope of mean: {slope_mean:.4f} per nm (-kappa = {-kappa:.4f})")
print(f"log slope of median, one-donor devices: {slope_median:.4f} per nm")
print(f"median T of one-donor devices at 20 nm: {median[20.0]:.2e}")
print(f"mean T of one-donor devices at 20 nm: {mean_seen[20.0]/(line_density*L0):.2e}")
print(f"resonant mean / direct at 20 nm: {mean0/T_dir:.1f}")
print(f"conductance at 20 nm: mean resonant {G_unit*mean0:.1f} pS, "
      f"direct {G_unit*T_dir:.2f} pS")
print(f"half of mean from within +-{half_range:.3f} nm of centre, "
      f"90 % within +-{ninety_range:.3f} nm")
print(f"wave shares in half range: {share_within(20.0, half_range):.4f} (20 nm), "
      f"{share_within(32.0, half_range):.4f} (32 nm)")
print(f"site weight relative to centre: {relative[2.]:.4f} at 2 nm off, "
      f"{relative[5.]:.4f} at 5 nm off")
print(f"crossover length: formula {L_cross:.2f} nm, with finite window {L_cross_seen:.2f} nm")
print(f"<T^2>/<T> at zero temperature: {moment_ratio:.4f}")
print(f"<T^2>/<T> at 4.2 K, 20 nm: formula {thermal_formula:.5f}, "
      f"quadrature {thermal_seen:.5f}")
print(f"devices for a 10 % error of the mean: {100*0.25/mean0:.1e} (0 K), "
      f"{100*thermal_seen/mean0:.1e} (4.2 K)")
print(f"repulsion factor on mean: {repulsion_factor[0]:.4f} (equal rates), "
      f"{repulsion_factor[1]:.4f} (rates 5:1)")
print(f"mean conductance with repulsion, estimate for level widths far below kT: {G_unit*mean0*repulsion_factor[0]:.1f} pS")
print(f"donor pairs change the mean at the shortest length listed by {100*pair_share:.1f} %")
print(f"thermal emission over barrier, reflection ignored: log10 = {-B/kT/np.log(10):.1f} at 4.2 K, "
      f"{emission(77):.2e} at 77 K, {emission(300):.3f} at 300 K")
print(f"emission with reflection ignored equals resonant mean at {T_equal:.1f} K")
print(f"source degeneracy: electron energy / kT = {E_F/kT:.0f}")
print(f"mass {heavy_ratio} m0 along channel: kappa L = {kappa_heavy*L0:.2f}, "
      f"resonant mean {mean_heavy:.2e}")
print(f"unscreened Coulomb tail, matched one decay length from the donor, multiplies width of a central level by {tail:.2f}")
print(f"parabolic barrier: action / (kappa L) = {action_ratio:.4f}, exp(-action) grows by "
      f"{np.exp((1-action_ratio)*kappa*L0):.2f}")
print(f"thermal spread at 4.2 K multiplies direct tunnelling by {thermal_direct:.4f}")
print("finished without a failed check")
```

Printed output:

```
barrier length 20 nm, barrier above electron energy 45 meV
electron energy above subband edge: 50 meV
mass: 0.19 m0, temperature 4.2 K, kT = 0.362 meV
donors per length: 2.0e-04 per nm, per channel 0.0040
same as volume density in a 25 nm2 wire: 8.0e+15 cm^-3
level window: 20 meV, nu = 0.010 per eV nm
kappa = 0.4737 per nm, 1/kappa = 2.111 nm, kappa L = 9.474
k = 0.4993 per nm, S = 0.9986, Gamma0 = 179.8 meV
exp(-kappa L) = 7.679e-05, exp(-2 kappa L) = 5.897e-09
total width of a central level: 27.61 ueV
site at 8 nm: width formula 93.89, wave 94.03 ueV
site at 8 nm: peak formula 0.0865, wave 0.0865
L = 20 nm: direct 2.352e-08, resonant mean: formula 1.438e-06, wave 1.431e-06
L = 24 nm: direct 5.317e-10, resonant mean: formula 2.162e-07, wave 2.160e-07
L = 28 nm: direct 1.202e-11, resonant mean: formula 3.250e-08, wave 3.249e-08
L = 32 nm: direct 2.716e-13, resonant mean: formula 4.886e-09, wave 4.886e-09
log slope of direct: -0.9474 per nm (-2 kappa = -0.9474)
log slope of mean: -0.4733 per nm (-kappa = -0.4737)
log slope of median, one-donor devices: -0.9246 per nm
median T of one-donor devices at 20 nm: 3.73e-06
mean T of one-donor devices at 20 nm: 3.58e-04
resonant mean / direct at 20 nm: 61.1
conductance at 20 nm: mean resonant 111.4 pS, direct 1.82 pS
half of mean from within +-0.930 nm of centre, 90 % within +-2.683 nm
wave shares in half range: 0.5009 (20 nm), 0.4978 (32 nm)
site weight relative to centre: 0.2940 at 2 nm off, 0.0175 at 5 nm off
crossover length: formula 11.32 nm, with finite window 11.61 nm
<T^2>/<T> at zero temperature: 0.2500
<T^2>/<T> at 4.2 K, 20 nm: formula 0.01271, quadrature 0.01231
devices for a 10 % error of the mean: 1.7e+07 (0 K), 8.6e+05 (4.2 K)
repulsion factor on mean: 0.6931 (equal rates), 0.6929 (rates 5:1)
mean conductance with repulsion, estimate for level widths far below kT: 77.2 pS
donor pairs change the mean at the shortest length listed by 2.5 %
thermal emission over barrier, reflection ignored: log10 = -54.0 at 4.2 K, 1.13e-03 at 77 K, 0.149 at 300 K
emission with reflection ignored equals resonant mean at 38.8 K
source degeneracy: electron energy / kT = 138
mass 0.92 m0 along channel: kappa L = 20.85, resonant mean 7.51e-12
unscreened Coulomb tail, matched one decay length from the donor, multiplies width of a central level by 6.44
parabolic barrier: action / (kappa L) = 0.7854, exp(-action) grows by 7.64
thermal spread at 4.2 K multiplies direct tunnelling by 1.0097
finished without a failed check
```
